# Local Stress Exponent of Garofalo Creep from Stress and from Rate: test program

```python
# Result under test: for the Garofalo creep law at fixed temperature,
#   rate = A * sinh(x)**n * exp(-Q/(kB*T)),  x = alpha*stress,
# the local exponent d ln(rate)/d ln(stress) equals n*x*coth(x).
# It tends to n at small x (power law) and to n*x at large x (exponential).
# Symbols: A rate prefactor (1/s), alpha inverse stress scale (1/MPa),
# n low-stress exponent, Q activation energy (eV), T temperature (K).
# Material inputs are round, rough values in the regime of tin-silver solder.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 30
KB_EV = const.k / const.e
MPA_PER_EV_A3 = const.e / const.angstrom**3 / 1e6

A, ALPHA, N, Q, T = 1000.0, 0.06, 5.0, 0.6, 353.0
KT = KB_EV * T


def creep_rate(stress, temperature=T, alpha=ALPHA):
    """Garofalo rate in 1/s, stress in MPa."""
    boltzmann = mp.exp(-Q / (KB_EV * temperature))
    return A * mp.sinh(alpha * stress)**N * boltzmann


def numeric_exponent(rate_function, stress):
    """Log-log slope found by numerical differentiation of a rate."""
    return mp.diff(lambda u: mp.log(rate_function(mp.exp(u))), mp.log(stress))


def exponent(stress, alpha=ALPHA):
    """Derived formula for the local exponent."""
    x = alpha * stress
    return N * x / np.tanh(x)


def power_rate(stress):
    return A * (ALPHA * stress)**N * mp.exp(-Q / KT)


def exponential_rate(stress):
    return A * mp.mpf(2)**(-N) * mp.exp(N * ALPHA * stress - Q / KT)


# Local exponent, its bounds and its steady rise, from the rate itself
previous = 0
for x in np.geomspace(0.02, 10.0, 25):
    slope = numeric_exponent(creep_rate, x / ALPHA)
    assert abs(slope / exponent(x / ALPHA) - 1) < 1e-10
    assert max(1.0, x) < slope / N < 1 + x
    assert slope > previous
    previous = slope

# Leading corrections at low stress
x = 0.02
slope = numeric_exponent(creep_rate, x / ALPHA)
assert abs((slope / N - 1) / x**2 - 1 / 3) < 1e-4
ratio = creep_rate(x / ALPHA) / power_rate(x / ALPHA)
assert abs((ratio - 1) / x**2 - N / 6) < 1e-3

# Leading corrections at high stress
x = 6.0
slope = numeric_exponent(creep_rate, x / ALPHA)
assert abs((slope / (N * x) - 1) / (2 * np.exp(-2 * x)) - 1) < 1e-4
ratio = creep_rate(x / ALPHA) / exponential_rate(x / ALPHA)
assert abs((1 - ratio) / np.exp(-2 * x) - N) < 1e-3

# Sensitivity of the exponent to scaled stress (second log derivative)
x20 = ALPHA * 20.0
sensitivity = 1 - 2 * x20 / np.sinh(2 * x20)
step = 1e-3
upper = numeric_exponent(creep_rate, 20.0 * np.exp(step))
lower = numeric_exponent(creep_rate, 20.0 * np.exp(-step))
assert abs((mp.log(upper) - mp.log(lower)) / (2 * step) - sensitivity) < 1e-5

# The integral of the exponent over ln(stress) restores the rate ratio
area = quad(lambda u: exponent(np.exp(u)), np.log(5.0), np.log(40.0))[0]
log_ratio = float(mp.log(creep_rate(40.0) / creep_rate(5.0)))
assert abs(area - log_ratio) < 1e-8
mean_exponent = log_ratio / np.log(40.0 / 5.0)


# Apparent activation volume in cubic angstrom
def activation_volume(stress):
    return KT * N * ALPHA / np.tanh(ALPHA * stress) * MPA_PER_EV_A3


for stress in (5.0, 20.0, 40.0):
    log_slope = mp.diff(lambda s: mp.log(creep_rate(s)), stress)
    volume = KT * log_slope * MPA_PER_EV_A3
    assert abs(volume / activation_volume(stress) - 1) < 1e-10
volume_limit = KT * N * ALPHA * MPA_PER_EV_A3
assert abs(activation_volume(200.0) / volume_limit - 1) < 1e-8

# Stresses at which each limiting form is off by 10 percent
power_rate_edge = brentq(
    lambda s: float(creep_rate(s) / power_rate(s)) - 1.1, 0.1, 40.0)
power_slope_edge = brentq(lambda s: exponent(s) / N - 1.1, 0.1, 40.0)
exp_rate_edge = brentq(
    lambda s: float(creep_rate(s) / exponential_rate(s)) - 0.9, 1.0, 100.0)
exp_slope_edge = brentq(
    lambda s: exponent(s) / (N * ALPHA * s) - 1.1, 1.0, 100.0)


# Power law tangent to the true curve at the test stress
TEST_STRESS, SERVICE_STRESS = 30.0, 5.0


def tangent_rate(stress):
    return (creep_rate(TEST_STRESS)
            * (stress / TEST_STRESS)**exponent(TEST_STRESS))


for stress in (1.0, 5.0, 15.0, 29.0, 31.0, 60.0):
    assert tangent_rate(stress) < creep_rate(stress)
true_service = float(creep_rate(SERVICE_STRESS))
tangent_service = float(tangent_rate(SERVICE_STRESS))

# Neglected effect: grain-boundary diffusion creep (rough tin data)
COBLE_FACTOR = 50.0
ATOM_VOLUME_A3, BOUNDARY_WIDTH_A = 27.0, 5.0
BOUNDARY_DIFFUSIVITY_CM2_S, GRAIN_UM = 5e-8, 200.0


def diffusion_rate(stress):
    work_over_kt = stress / MPA_PER_EV_A3 * ATOM_VOLUME_A3 / KT
    width_times_d = (BOUNDARY_WIDTH_A * const.angstrom
                     * BOUNDARY_DIFFUSIVITY_CM2_S * 1e-4)
    return COBLE_FACTOR * work_over_kt * width_times_d / (GRAIN_UM * 1e-6)**3


def total_rate(stress):
    return creep_rate(stress) + diffusion_rate(stress)


def total_exponent(stress):
    glide, diffusion = float(creep_rate(stress)), diffusion_rate(stress)
    return (glide * exponent(stress) + diffusion) / (glide + diffusion)


for stress in (1.0, 2.0, 5.0, 20.0):
    slope = numeric_exponent(total_rate, stress)
    assert abs(slope - total_exponent(stress)) < 1e-9
crossover = brentq(
    lambda s: float(creep_rate(s)) / diffusion_rate(s) - 1, 0.1, 40.0)

# Neglected effect: heating by plastic work, both slab faces held cold
THICKNESS_UM, CONDUCTIVITY = 200.0, 50.0
heat_source = 40.0e6 * float(creep_rate(40.0))
thickness = THICKNESS_UM * 1e-6
heating = heat_source * thickness**2 / (8 * CONDUCTIVITY)
points = 101
spacing = thickness / (points + 1)
laplacian = (2 * np.eye(points) - np.eye(points, k=1)
             - np.eye(points, k=-1))
profile = np.linalg.solve(
    laplacian, np.full(points, heat_source * spacing**2 / CONDUCTIVITY))
assert abs(profile.max() / heating - 1) < 1e-8

# Neglected effect: second test runs 1 K hotter than the first
DRIFT = 1.0
log_step = np.log(22.0 / 20.0)
steady_exponent = float(mp.log(creep_rate(22.0) / creep_rate(20.0))) / log_step
drift_exponent = float(
    mp.log(creep_rate(22.0, T + DRIFT) / creep_rate(20.0))) / log_step
drift_estimate = Q * DRIFT / (KT * T * log_step)
assert abs((drift_exponent - steady_exponent) / drift_estimate - 1) < 0.01

print("INPUTS (round, rough tin-silver solder regime)")
print(f"n = {N:.0f}, alpha = {ALPHA:.2f} 1/MPa")
print(f"A = {A:.0f} 1/s, Q = {Q:.2f} eV")
print(f"T = {T:.0f} K, kB*T = {KT:.5f} eV")
print("TABLE: stress MPa | x | rate 1/s | local exponent")
for stress in (2.0, 5.0, 10.0, 20.0, 30.0, 40.0):
    print(f"{stress:4.0f} | {ALPHA*stress:.2f} | "
          f"{float(creep_rate(stress)):.3e} | {exponent(stress):.3f}")
print(f"mean exponent, 5 to 40 MPa: {mean_exponent:.3f}")
print("STRESS WHERE A LIMIT IS OFF BY 10 PERCENT")
print(f"power law, rate: {power_rate_edge:.2f} MPa")
print(f"power law, exponent: {power_slope_edge:.2f} MPa")
print(f"exponential law, rate: {exp_rate_edge:.2f} MPa")
print(f"exponential law, exponent: {exp_slope_edge:.2f} MPa")
print("APPARENT ACTIVATION VOLUME")
for stress in (5.0, 20.0, 40.0):
    print(f"at {stress:.0f} MPa: {activation_volume(stress):.0f} angstrom^3")
print(f"high-stress limit: {volume_limit:.0f} angstrom^3")
print("TANGENT POWER LAW FROM 30 MPa USED AT 5 MPa")
print(f"true rate: {true_service:.3e} 1/s")
print(f"extrapolated rate: {tangent_service:.3e} 1/s")
print(f"true / extrapolated: {true_service/tangent_service:.0f}")
print("NEGLECTED: GRAIN-BOUNDARY DIFFUSION CREEP (rough data)")
print(f"prefactor {COBLE_FACTOR:.0f}, grain size {GRAIN_UM:.0f} um")
print(f"atomic volume {ATOM_VOLUME_A3:.0f} angstrom^3, "
      f"boundary width {BOUNDARY_WIDTH_A:.0f} angstrom")
print(f"boundary diffusivity {BOUNDARY_DIFFUSIVITY_CM2_S:.0e} cm2/s")
for stress in (2.0, 5.0, 20.0):
    print(f"{stress:.0f} MPa: diffusion rate {diffusion_rate(stress):.2e} 1/s, "
          f"total exponent {total_exponent(stress):.3f}")
print(f"equal rates at {crossover:.2f} MPa")
print("NEGLECTED: HEATING, DRIFT, CHANGE OF ALPHA")
print(f"slab {THICKNESS_UM:.0f} um, conductivity {CONDUCTIVITY:.0f} W/(m K)")
print(f"heating at 40 MPa: {heating:.1e} K")
print(f"exponent from 20 and 22 MPa, same T: {steady_exponent:.3f}")
print(f"same, second test {DRIFT:.0f} K hotter: {drift_exponent:.3f}")
print(f"d ln(exponent)/d ln(x) at 20 MPa: {sensitivity:.3f}")
print(f"exponent at 20 MPa, alpha up 10 percent: "
      f"{exponent(20.0, 1.1*ALPHA):.3f}")
print("tests ok")
```

Running it gives:

```
INPUTS (round, rough tin-silver solder regime)
n = 5, alpha = 0.06 1/MPa
A = 1000 1/s, Q = 0.60 eV
T = 353 K, kB*T = 0.03042 eV
TABLE: stress MPa | x | rate 1/s | local exponent
   2 | 0.12 | 6.838e-11 | 5.024
   5 | 0.30 | 7.110e-09 | 5.149
  10 | 0.60 | 2.840e-07 | 5.586
  20 | 1.20 | 2.128e-05 | 7.197
  30 | 1.80 | 5.986e-04 | 9.506
  40 | 2.40 | 1.325e-02 | 12.199
mean exponent, 5 to 40 MPa: 6.943
STRESS WHERE A LIMIT IS OFF BY 10 PERCENT
power law, rate: 5.65 MPa
power law, exponent: 9.22 MPa
exponential law, rate: 32.25 MPa
exponential law, exponent: 25.37 MPa
APPARENT ACTIVATION VOLUME
at 5 MPa: 5019 angstrom^3
at 20 MPa: 1754 angstrom^3
at 40 MPa: 1486 angstrom^3
high-stress limit: 1462 angstrom^3
TANGENT POWER LAW FROM 30 MPa USED AT 5 MPa
true rate: 7.110e-09 1/s
extrapolated rate: 2.401e-11 1/s
true / extrapolated: 296
NEGLECTED: GRAIN-BOUNDARY DIFFUSION CREEP (rough data)
prefactor 50, grain size 200 um
atomic volume 27 angstrom^3, boundary width 5 angstrom
boundary diffusivity 5e-08 cm2/s
2 MPa: diffusion rate 1.73e-10 1/s, total exponent 2.139
5 MPa: diffusion rate 4.33e-10 1/s, total exponent 4.911
20 MPa: diffusion rate 1.73e-09 1/s, total exponent 7.197
equal rates at 2.52 MPa
NEGLECTED: HEATING, DRIFT, CHANGE OF ALPHA
slab 200 um, conductivity 50 W/(m K)
heating at 40 MPa: 5.3e-05 K
exponent from 20 and 22 MPa, same T: 7.400
same, second test 1 K hotter: 7.985
d ln(exponent)/d ln(x) at 20 MPa: 0.561
exponent at 20 MPa, alpha up 10 percent: 7.614
tests ok
```
